# Off-centre instability of a hexagonal silicon self-interstitial by pseudo-Jahn-Teller mixing: test program

```python
"""Off-centre instability of a hexagonal Si interstitial by pseudo-Jahn-Teller mixing.

Result under test:
    E(Q) = K0 Q^2/2 - n sqrt(delta^2 + f^2 Q^2)
is unstable at Q = 0 exactly when n f^2/delta > K0; then
    Q0^2 = n^2 f^2/K0^2 - delta^2/f^2,
    gain = (n f^2 - K0 delta)^2/(2 K0 f^2).
Q: displacement along [111] (nm); 2 delta: gap of two levels of opposite parity (eV);
f: linear coupling (eV/nm); K0: curvature without the pair mixing (eV/nm^2);
n: occupation of the lower level minus occupation of the upper level.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

# ---------- Site symmetry, found by enumeration (lengths in a/8) ----------
atoms = []
for cell in itertools.product(range(-5, 8), repeat=3):
    if sum(cell) % 2 == 0:
        for shift in (0, 2):
            r = 4 * np.array(cell) + shift - 5
            if r @ r <= 100:
                atoms.append(tuple(int(x) for x in r))
atom_set = set(atoms)
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((-1, 1), repeat=3):
        R = np.zeros((3, 3), dtype=int)
        for row in range(3):
            R[row, perm[row]] = signs[row]
        if {tuple(int(x) for x in R @ np.array(r)) for r in atoms} == atom_set:
            operations.append(R)
axis = np.ones(3) / np.sqrt(3)
chi_z = np.array([axis @ R @ axis for R in operations])
chi_xy = np.array([np.trace(R) for R in operations]) - chi_z
chi_eg = chi_xy * chi_z
assert len(operations) == 12
assert any(np.array_equal(R, -np.eye(3, dtype=int)) for R in operations)


def axial_count(chi_1, chi_2):
    """How often the axial displacement occurs in a product of two levels."""
    return float(np.mean(chi_z * chi_1 * chi_2))


count_a_a = axial_count(np.ones(12), chi_z)
count_e_e = axial_count(chi_xy, chi_eg)
count_a_e = axial_count(np.ones(12), chi_xy)
count_same = axial_count(chi_xy, chi_xy)
assert np.allclose([count_a_a, count_e_e, count_a_e, count_same], [1, 1, 0, 0])

# ---------- Ten-orbital cluster: parity and second-order curvature ----------
lattice_a = 0.543
unit = lattice_a / 8
nearest_sq = min(int(np.dot(r, r)) for r in atoms)
ring_int = np.array([r for r in atoms if np.dot(r, r) == nearest_sq])
ring = ring_int * unit
assert len(ring) == 6
d_ring = np.linalg.norm(ring[0])


def cluster_matrix(Q, imbalance=0.0):
    """Interstitial s,p orbitals and one orbital on each ring atom (eV)."""
    H = np.diag([-5.0, 0.0, 0.0, 0.0] + [-2.0] * 6)
    for i in range(6):
        if ring[i] @ axis > 0:
            H[4 + i, 4 + i] += imbalance
        bond = ring[i] - Q * axis
        d = np.linalg.norm(bond)
        decay = (d_ring / d) ** 2
        H[0, 4 + i] = H[4 + i, 0] = -1.5 * decay
        H[1:4, 4 + i] = H[4 + i, 1:4] = 2.0 * decay * bond / d
        for j in range(i):
            if np.sum((ring_int[i] - ring_int[j]) ** 2) == 12:
                H[4 + i, 4 + j] = H[4 + j, 4 + i] = -1.5
    return H


H_centre = cluster_matrix(0.0)
eps, orb = np.linalg.eigh(H_centre)
pairs = 3 + int(np.argmax(np.diff(eps)[2:8]))
cluster_gap = eps[pairs] - eps[pairs - 1]
assert cluster_gap > 0.3


def cluster_energy(Q, imbalance=0.0):
    return 2 * np.linalg.eigvalsh(cluster_matrix(Q, imbalance))[:pairs].sum()


step = 1e-4
H_plus, H_minus = cluster_matrix(step), cluster_matrix(-step)
H_first = (H_plus - H_minus) / (2 * step)
H_second = (H_plus - 2 * H_centre + H_minus) / step**2
parity = np.zeros((10, 10))
parity[0, 0] = 1
parity[1:4, 1:4] = -np.eye(3)
for i in range(6):
    j = int(np.argmin(np.linalg.norm(ring + ring[i], axis=1)))
    parity[4 + i, 4 + j] = 1
assert np.allclose(parity @ H_centre @ parity, H_centre)
assert np.allclose(parity @ H_first @ parity, -H_first, atol=1e-7)

first_orb = orb.T @ H_first @ orb
second_orb = orb.T @ H_second @ orb
frozen_curv = 2 * np.trace(second_orb[:pairs, :pairs])
mixing_curv = 4 * sum(first_orb[i, j] ** 2 / (eps[i] - eps[j])
                      for i in range(pairs) for j in range(pairs, 10))
direct_curv = (cluster_energy(step) - 2 * cluster_energy(0)
               + cluster_energy(-step)) / step**2
assert mixing_curv < 0
assert abs(direct_curv - frozen_curv - mixing_curv) < 1e-3 * abs(mixing_curv)
force_sym = -(cluster_energy(step) - cluster_energy(-step)) / (2 * step)
force_asym = -(cluster_energy(step, 0.5) - cluster_energy(-step, 0.5)) / (2 * step)
assert abs(force_sym) < 1e-6 and abs(force_asym) > 1e-3

# ---------- Pair of levels: numerical diagonalization ----------
sigma_x = np.array([[0.0, 1.0], [1.0, 0.0]])
identity = np.eye(2)


def two_electron_matrix(Q, delta, f, exchange=0.0):
    h = np.array([[-delta, f * Q], [f * Q, delta]])
    return (np.kron(h, identity) + np.kron(identity, h)
            + exchange * np.kron(sigma_x, sigma_x))


def total_energy(Q, n, delta, f, K0, exchange=0.0):
    """Lowest energy for n = 1 or 2 electrons, from matrix diagonalization."""
    if n == 1:
        matrix = np.array([[-delta, f * Q], [f * Q, delta]])
    else:
        matrix = two_electron_matrix(Q, delta, f, exchange)
    return K0 * Q**2 / 2 + np.linalg.eigvalsh(matrix)[0]


def derived_minimum(n, delta, f, K0):
    if n * f**2 / delta <= K0:
        return 0.0, 0.0
    return (np.sqrt(n**2 * f**2 / K0**2 - delta**2 / f**2),
            (n * f**2 - K0 * delta) ** 2 / (2 * K0 * f**2))


rng = np.random.default_rng(4)
seen = {True: 0, False: 0}
for trial in range(40):
    n_t = 1 + trial % 2
    d_t, f_t, K_t = rng.uniform(0.1, 0.6), rng.uniform(5, 15), rng.uniform(200, 800)
    found = minimize_scalar(total_energy, bounds=(0, 1.3 * n_t * f_t / K_t),
                            args=(n_t, d_t, f_t, K_t), method="bounded",
                            options={"xatol": 1e-8})
    q_t, w_t = derived_minimum(n_t, d_t, f_t, K_t)
    assert abs(found.x - q_t) < 1e-4
    assert abs(total_energy(0, n_t, d_t, f_t, K_t) - found.fun - w_t) < 1e-6
    seen[q_t > 0] += 1
assert min(seen.values()) >= 3

# ---------- Worked example: round model parameters ----------
delta, f, K0, n = 0.3, 10.0, 400.0, 2
mass_u, temperature = 28.09, 300.0
Q0, gain = derived_minimum(n, delta, f, K0)
curv_centre = K0 - n * f**2 / delta
curv_single = K0 - f**2 / delta
critical_gap = 2 * n * f**2 / K0
curv_well = K0 * (1 - (K0 * delta / (n * f**2)) ** 2)


def energy(Q):
    return total_energy(Q, n, delta, f, K0)


def second_difference(Q, h=2e-4):
    return (energy(Q + h) - 2 * energy(Q) + energy(Q - h)) / h**2


assert abs(second_difference(0.0) - curv_centre) < 0.1
assert abs(second_difference(Q0) - curv_well) < 0.1
single_h = 2e-4
single_curv_num = 2 * (total_energy(single_h, 1, delta, f, K0)
                       - total_energy(0, 1, delta, f, K0)) / single_h**2
assert abs(single_curv_num - curv_single) < 0.1
q_small = 0.003
quartic = n * f**4 / (8 * delta**3)
quartic_num = (energy(q_small) - energy(0) - curv_centre * q_small**2 / 2) / q_small**4
assert abs(quartic_num / quartic - 1) < 0.01
Q0_quartic = np.sqrt(-curv_centre / (4 * quartic))
levels_min = np.linalg.eigvalsh([[-delta, f * Q0], [f * Q0, delta]])
splitting_min = levels_min[1] - levels_min[0]
assert abs(splitting_min - critical_gap) < 1e-10
triplet = np.array([0, 1, -1, 0]) / np.sqrt(2)
assert np.allclose(two_electron_matrix(Q0, delta, f) @ triplet, 0)

# Vibrations and classical hopping
mass = mass_u * const.atomic_mass
kT = const.k * temperature / const.e


def quantum_eV(K):
    return const.hbar * np.sqrt(abs(K) * const.e * 1e18 / mass) / const.e


hw_bare, hw_well, hw_barrier = map(quantum_eV, (K0, curv_well, curv_centre))


def harmonic_rate(T):
    return hw_well * const.e / const.h * np.exp(-gain * const.e / (const.k * T))


def integral_rate(T):
    thermal = const.k * T / const.e
    e_min = energy(Q0)
    weight = quad(lambda q: np.exp(-(energy(q) - e_min) / thermal),
                  -0.15, 0, points=[-Q0], limit=100)[0]
    speed = np.sqrt(const.k * T / (2 * np.pi * mass)) * 1e9
    return speed * np.exp(-(energy(0) - e_min) / thermal) / weight


rate_h, rate_i = harmonic_rate(temperature), integral_rate(temperature)
# The harmonic rate is a low-temperature limit, so its tolerance grows with T.
assert abs(integral_rate(50.0) / harmonic_rate(50.0) - 1) < 0.03
assert abs(rate_i / rate_h - 1) < 0.25

# Quantum levels on a sinc grid; the full calculation keeps all electronic states
kinetic_unit = const.hbar**2 / (2 * mass) / const.e * 1e18


def grid_levels(points, half_width, full=False):
    q = np.linspace(-half_width, half_width, points)
    dq = q[1] - q[0]
    diff = np.arange(points)[:, None] - np.arange(points)[None, :]
    safe = np.where(diff == 0, 1, diff)
    T = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0) ** np.abs(diff) / safe**2)
    T = T * kinetic_unit / dq**2
    if not full:
        return np.linalg.eigvalsh(T + np.diag([energy(x) for x in q]))
    H = np.kron(T, np.eye(4))
    for i, x in enumerate(q):
        block = slice(4 * i, 4 * i + 4)
        H[block, block] += two_electron_matrix(x, delta, f) + K0 * x**2 / 2 * np.eye(4)
    return np.linalg.eigvalsh(H)


adiabatic = grid_levels(101, 0.12)
check_grid = grid_levels(121, 0.13)
vibronic = grid_levels(101, 0.12, full=True)
tunnel = adiabatic[1] - adiabatic[0]
assert abs(tunnel / (check_grid[1] - check_grid[0]) - 1) < 0.01
zero_point = adiabatic[0] - energy(Q0)
nonadiabatic = vibronic[0] - adiabatic[0]
assert 0 < nonadiabatic < 1e-3

# Sensitivity to neglected terms, with stated trial strengths
stiff_fraction = 0.10
stiff_A = stiff_fraction * K0 / (2 * Q0**2)
stiff = minimize_scalar(lambda q: energy(q) + stiff_A * q**4,
                        bounds=(0, 0.08), method="bounded", options={"xatol": 1e-8})
gain_stiff = energy(0) - stiff.fun
breath_g, breath_K = 5.0, 800.0


def breathing_energy(x):
    q, s = x
    return (total_energy(q, n, delta + breath_g * s, f, K0)
            + breath_K * s**2 / 2 + n * breath_g * s)


breath = minimize(breathing_energy, [Q0, -0.005], method="Nelder-Mead",
                  options={"xatol": 1e-8, "fatol": 1e-12, "maxiter": 1000})
assert breath.success
gain_breath = breathing_energy([0, 0]) - breath.fun
exchange = 0.05
exch = minimize_scalar(total_energy, bounds=(0, 0.08),
                       args=(n, delta, f, K0, exchange), method="bounded",
                       options={"xatol": 1e-8})
gain_exchange = total_energy(0, n, delta, f, K0, exchange) - exch.fun
field_MV_cm = 0.1
field_tilt = field_MV_cm * 0.1 * 2 * Q0
band_gap = 1.1
edge_margin = (band_gap - splitting_min) / 2
distances = np.sort(np.linalg.norm(ring - Q0 * axis, axis=1))
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]

print(f"Symmetry operations at the site: {len(operations)}; nearest atoms: {len(ring)}")
print(f"Axial mode in a1g*a2u, eu*eg: {count_a_a:.0f}, {count_e_e:.0f}")
print(f"Axial mode in a1g*eu, eu*eu: {abs(count_a_e):.0f}, {abs(count_same):.0f}")
print(f"Cluster filled levels: {pairs}; gap: {cluster_gap:.3f} eV")
print(f"Cluster frozen-orbital curvature: {frozen_curv:.1f} eV/nm^2")
print(f"Cluster mixing curvature: {mixing_curv:.1f} eV/nm^2")
print(f"Cluster direct total curvature: {direct_curv:.1f} eV/nm^2")
print(f"Cluster force with inversion below 1e-6 eV/nm: {abs(force_sym) < 1e-6}")
print(f"Cluster force without inversion: {force_asym:.3f} eV/nm")
print(f"Random cases off-centre, centred: {seen[True]}, {seen[False]}")
print(f"Input gap 2*delta: {2*delta:.2f} eV; half-gap delta: {delta:.2f} eV")
print(f"Input coupling f: {f:.1f} eV/nm; bare curvature K0: {K0:.0f} eV/nm^2")
print(f"Input occupation difference n: {n}; mass: {mass_u:.2f} u")
print(f"Input lattice constant (rough): {lattice_a:.3f} nm")
print(f"Softening n f^2/delta: {n*f**2/delta:.1f} eV/nm^2")
print(f"Centre curvature, n=2: {curv_centre:.1f} eV/nm^2")
print(f"Centre curvature, n=1 at same K0: {curv_single:.1f} eV/nm^2")
print(f"Critical gap: {critical_gap:.3f} eV")
print(f"Off-centre displacement Q0: {Q0:.4f} nm = {Q0/bohr_nm:.3f} bohr")
print(f"Energy gain: {gain*1e3:.2f} meV = {gain/hartree_eV:.6f} hartree")
print(f"Elastic cost at Q0: {K0*Q0**2/2*1e3:.1f} meV")
print(f"Electronic gain at Q0: {n*(splitting_min/2-delta)*1e3:.1f} meV")
print(f"Level splitting at Q0: {splitting_min:.3f} eV")
print(f"Q0 from quartic truncation: {Q0_quartic:.4f} nm")
print(f"Hexagonal-to-tetrahedral distance: {np.sqrt(3)*unit:.4f} nm")
print(f"Ring distance at centre: {d_ring:.4f} nm")
print(f"Ring distances at Q0, three near / three far: {distances[0]:.4f} / {distances[-1]:.4f} nm")
print(f"Well curvature: {curv_well:.1f} eV/nm^2")
print(f"Vibrational quanta, bare / well: {hw_bare*1e3:.2f} / {hw_well*1e3:.2f} meV")
print(f"Barrier-top quantum (imaginary mode): {hw_barrier*1e3:.2f} meV")
print(f"Temperature: {temperature:.0f} K; thermal energy: {kT*1e3:.2f} meV")
print(f"Hopping rate, harmonic: {rate_h:.3e} 1/s")
print(f"Hopping rate, full classical integral: {rate_i:.3e} 1/s")
print(f"Wigner tunnelling factor at 300 K: {1+(hw_barrier/kT)**2/24:.4f}")
print(f"Zero-point energy in the wells: {zero_point*1e3:.2f} meV")
print(f"Ground tunnelling splitting: {tunnel*1e6:.3g} micro-eV")
print(f"Nonadiabatic ground-level shift: {nonadiabatic*1e3:.4f} meV")
print(f"Trial host stiffening at Q0: {stiff_fraction*100:.0f} % of elastic cost")
print(f"With stiffening: Q0 {stiff.x:.4f} nm, gain {gain_stiff*1e3:.2f} meV")
print(f"Trial breathing coupling: {breath_g:.1f} eV/nm; stiffness: {breath_K:.0f} eV/nm^2")
print(f"With breathing: Q0 {abs(breath.x[0]):.4f} nm, gain {gain_breath*1e3:.2f} meV")
print(f"Breathing coordinate at minimum: {breath.x[1]:.5f} nm")
print(f"Trial exchange integral: {exchange*1e3:.0f} meV")
print(f"With exchange: Q0 {exch.x:.4f} nm, gain {gain_exchange*1e3:.2f} meV")
print(f"Trial field: {field_MV_cm:.1f} MV/cm; well offset for charge e: {field_tilt*1e3:.2f} meV")
print(f"Band gap (rough): {band_gap:.1f} eV; edge margin if centred: {edge_margin*1e3:.0f} meV")
print("done: every assertion held")
```

Running it gives:

```
Symmetry operations at the site: 12; nearest atoms: 6
Axial mode in a1g*a2u, eu*eg: 1, 1
Axial mode in a1g*eu, eu*eu: 0, 0
Cluster filled levels: 3; gap: 4.258 eV
Cluster frozen-orbital curvature: 864.7 eV/nm^2
Cluster mixing curvature: -119.9 eV/nm^2
Cluster direct total curvature: 744.7 eV/nm^2
Cluster force with inversion below 1e-6 eV/nm: True
Cluster force without inversion: -1.575 eV/nm
Random cases off-centre, centred: 15, 25
Input gap 2*delta: 0.60 eV; half-gap delta: 0.30 eV
Input coupling f: 10.0 eV/nm; bare curvature K0: 400 eV/nm^2
Input occupation difference n: 2; mass: 28.09 u
Input lattice constant (rough): 0.543 nm
Softening n f^2/delta: 666.7 eV/nm^2
Centre curvature, n=2: -266.7 eV/nm^2
Centre curvature, n=1 at same K0: 66.7 eV/nm^2
Critical gap: 1.000 eV
Off-centre displacement Q0: 0.0400 nm = 0.756 bohr
Energy gain: 80.00 meV = 0.002940 hartree
Elastic cost at Q0: 320.0 meV
Electronic gain at Q0: 400.0 meV
Level splitting at Q0: 1.000 eV
Q0 from quartic truncation: 0.0268 nm
Hexagonal-to-tetrahedral distance: 0.1176 nm
Ring distance at centre: 0.2251 nm
Ring distances at Q0, three near / three far: 0.2217 / 0.2354 nm
Well curvature: 256.0 eV/nm^2
Vibrational quanta, bare / well: 24.40 / 19.52 meV
Barrier-top quantum (imaginary mode): 19.92 meV
Temperature: 300 K; thermal energy: 25.85 meV
Hopping rate, harmonic: 2.138e+11 1/s
Hopping rate, full classical integral: 2.028e+11 1/s
Wigner tunnelling factor at 300 K: 1.0247
Zero-point energy in the wells: 9.64 meV
Ground tunnelling splitting: 0.00865 micro-eV
Nonadiabatic ground-level shift: 0.0595 meV
Trial host stiffening at Q0: 10 % of elastic cost
With stiffening: Q0 0.0324 nm, gain 59.40 meV
Trial breathing coupling: 5.0 eV/nm; stiffness: 800 eV/nm^2
With breathing: Q0 0.0420 nm, gain 91.43 meV
Breathing coordinate at minimum: -0.00571 nm
Trial exchange integral: 50 meV
With exchange: Q0 0.0372 nm, gain 48.18 meV
Trial field: 0.1 MV/cm; well offset for charge e: 0.80 meV
Band gap (rough): 1.1 eV; edge margin if centred: 50 meV
done: every assertion held
```
